\section*{Density-matrix decay at the edge of a Chern insulator}

\section*{Question}

I want to store the one-particle density matrix $P$ of a large two-dimensional Chern insulator as a sparse matrix. The Fermi level lies well inside the bulk gap, and a gap makes $P$ decay exponentially with distance. My sample is a long strip. I therefore expected to drop every element beyond a few lattice constants, near the edges as well as in the middle. Is that justified? If not, is the nonzero Chern number to blame already in the bulk, or is it the edge, and how slow is the decay?

\section*{Answer}

The gap argument holds in the bulk, whatever the Chern number. It fails at the edge because the strip as a whole has no gap at the Fermi level. One model shows both facts with explicit constants.

\subsection*{Model and bulk decay}

I measure energies in the hopping $t$ and lengths in the lattice constant $a$, and set $\hbar=k_B=1$. Take independent electrons at zero temperature, with two orbitals per cell and
\begin{equation}
H=\sin k_x\,\sigma_x+\sin k_y\,\sigma_y+(m+\cos k_x+\cos k_y)\,\sigma_z .
\end{equation}
Write $c=\cos k_x$ and $d=\cos k_y$. The Pauli matrices anticommute, so the energies are $\pm E$ with
\begin{align}
E^2&=(1-c^2)+(1-d^2)+(m+c+d)^2\nonumber\\
&=2+m^2+2m(c+d)+2cd .
\end{align}
This is linear in $c$ at fixed $d$ and vice versa, so its minimum lies at a corner $c,d=\pm1$, where $|E|$ is $|m+2|$, $|m|$ or $|m-2|$. For $m=-1.2$ the half-gap is $0.8$. The Chern number, computed on a momentum grid, has modulus 1. I place the Fermi level at $\mu=0.3$.

The bulk projector on occupied states is $\frac12(1-H/E)$ with $E>0$. It contains no eigenvector phases, so the difficulty of choosing them smoothly when the Chern number is nonzero does not enter. Its Fourier integral over $k_x$ carries $e^{ik_xx}$. For $x>0$, shift the path to $k_x+i\kappa$; the vertical sides cancel by periodicity and the integrand gains $e^{-\kappa x}$. The shift is allowed until $E^2=0$, that is, until
\begin{equation}
c=c_*(d)=-\frac{2+m^2+2md}{2(m+d)},\qquad
\frac{dc_*}{dd}=\frac{2-m^2}{2(m+d)^2}.
\end{equation}
For $m=-1.2$ the denominator $m+d$ is never zero and the derivative is positive, so the smallest $c_*$ is at $d=-1$:
\begin{equation}
c_*=\frac{1+(1-m)^2}{2(1-m)}=\cosh\ln(1-m).
\end{equation}
Since $\cos(i\kappa)=\cosh\kappa$, the path can be shifted by any $\kappa<\ln(1+|m|)=0.788$. The bulk density matrix is exponentially small. The computed local rate between $x=28$ and $38$ is $0.816$, slightly above the limiting rate; a slowly varying power of $x$ multiplying the exponential would explain this, but I have not derived that power.

\subsection*{The edge state}

Now let the sample be a half-plane with rows $n=0,1,2,\dots$, still periodic along $x$. Write $k$ for $k_x$ and $M=m+\cos k$. The $k_y$ terms become hopping between rows:
\begin{equation}
\sin k_y\,\sigma_y+\cos k_y\,\sigma_z=e^{ik_y}T+e^{-ik_y}T^\dagger,\qquad T=\tfrac12(\sigma_z-i\sigma_y).
\end{equation}
Because $i\sigma_y=\sigma_z\sigma_x$, we have $T=\sigma_z(1-\sigma_x)/2$ and $T^\dagger=\sigma_z(1+\sigma_x)/2$. The factor $e^{ik_y}$ advances a plane wave by one row, so
\begin{equation}
(H\psi)_n=(\sin k\,\sigma_x+M\sigma_z)\psi_n+T\psi_{n+1}+T^\dagger\psi_{n-1},\qquad \psi_{-1}=0.
\end{equation}
Try $\psi_n=\lambda^n\chi$ with $\sigma_x\chi=-\chi$ and $\chi^\dagger\chi=1$. Then $T\chi=\sigma_z\chi$ and $T^\dagger\chi=0$, which gives
\begin{equation}
(H\psi)_n=-\sin k\,\psi_n+\lambda^n(M+\lambda)\,\sigma_z\chi .
\end{equation}
The last term vanishes for $\lambda=-M$. The state is normalizable if $|M|<1$, and since $\sum_nM^{2n}=1/(1-M^2)$,
\begin{equation}
\psi_n=\sqrt{1-M^2}\,(-M)^n\chi,\qquad \varepsilon_k=-\sin k .
\end{equation}

There are no other bound states at this edge. Let $h$ be $H$ without the term $\sin k\,\sigma_x$. It anticommutes with $\sigma_x$, so $H^2=\sin^2k+h^2$. From the sector $\sigma_x=-1$ to $\sigma_x=+1$, $h$ acts as $A=M+S$, where $(S\phi)_n=\phi_{n+1}$. On a half-line $SS^\dagger=1$, hence $AA^\dagger=1+M^2+M(S+S^\dagger)$. This is a uniform open chain, whose states are standing waves. The nonzero spectra of $AA^\dagger$ and $A^\dagger A$ coincide, so a bound state must be a zero mode of $h$, and that is the state found above. All other energies lie in the bulk bands.

\subsection*{From a Fermi crossing to $1/x$}

The branch meets the Fermi level where $-\sin k=\mu$. Of the two roots, only
\begin{equation}
k_0=-\arcsin\mu=-0.3047
\end{equation}
has $|M|<1$; there $M=-0.2461$. The state is empty for $k<k_0$ and filled for $k>k_0$. The other occupied states remain separated from the empty ones, so their projector is smooth. The full projector $P_k$ therefore jumps by
\begin{equation}
D=P_{k_0^+}-P_{k_0^-}=\psi\psi^\dagger ,
\end{equation}
and the jumps $D',D'',\dots$ of its derivatives are the $k$-derivatives of $\psi\psi^\dagger$ at $k_0$.

For a displacement of $x$ cells, integrate by parts over one period starting at the jump:
\begin{align}
P(x)&=\int_{k_0}^{k_0+2\pi}\frac{dk}{2\pi}\,e^{ikx}P_k\nonumber\\
&=\frac{e^{ik_0x}}{2\pi ix}\left(P_{k_0^-}-P_{k_0^+}\right)-\frac1{ix}\int_{k_0}^{k_0+2\pi}\frac{dk}{2\pi}\,e^{ikx}P_k' .
\end{align}
The bracket is $-D$, and $-1/i=i$. The same step applied to $P_k'$, then to $P_k''$, gives
\begin{equation}
P(x)=\frac{i\,e^{ik_0x}}{2\pi x}\left[D+\frac{i}{x}D'-\frac1{x^2}D''+\dots\right].
\end{equation}
I measure a $2\times2$ orbital block by its Frobenius norm, which is 1 for $\chi\chi^\dagger$. Between rows $n$ and $n'$ the leading term is
\begin{equation}
|P_{nn'}(x)|\simeq\frac{(1-M^2)\,|M|^{n+n'}}{2\pi x}.
\label{eq:law}
\end{equation}
The decay is algebraic along the edge and exponential with depth.

The role of topology is to make the crossing unavoidable. By the bulk--boundary correspondence, a nonzero Chern number requires a net number of edge branches to traverse the gap. At each crossing $P_k$ is discontinuous. An absolutely summable Fourier series is continuous, so the blocks along a clean edge cannot be absolutely summable, and exponential decay is excluded. An ordinary insulator whose edge happens to be metallic also has jumps and a tail of order $1/x$. Its crossings come in pairs of opposite direction, and no Chern number enforces them. The two contributions interfere and modulate the tail, unless the edge states have orthogonal orbital parts, such as opposite spins.

\subsection*{The numbers}

In the outermost row the coefficient of $1/x$ is
\begin{equation}
\frac{1-M^2}{2\pi}=\frac{1-0.2461^2}{2\pi}=0.1495 .
\end{equation}
Diagonalizing a strip of 16 rows, infinitely long in $x$, gives $x|P|=0.15049$, $0.14978$ and $0.14952$ at $x=10$, $20$ and $400$. The small excess at short distance follows from the next terms. In the outermost row $D$ is proportional to $1-M^2$, with $M'=-\sin k_0=\mu$ and $M''=-\cos k_0=-0.954$. Hence
\begin{align}
\frac{D'}{D}&=\frac{-2MM'}{1-M^2}=0.157,\\
\frac{D''}{D}&=\frac{-2(M'^2+MM'')}{1-M^2}=-0.69 .
\end{align}
The $D'$ term is a quarter-cycle out of phase with the leading one, so it enters the modulus quadratically. The relative excess is $[\frac12(0.157)^2+0.69]/x^2\approx0.70/x^2$: $0.0070$ at $x=10$ and $0.0018$ at $x=20$, against computed values of $0.0065$ and $0.0017$.

At $x=10$ the edge block is $1.5\times10^{-2}$, while the bulk block is $1.1\times10^{-5}$; the middle row of the strip agrees with the bulk at this distance. At $x=30$ the bulk block is down to $6\times10^{-13}$. For $n=n'=2$ and $x=200$, equation~\eqref{eq:law} gives $2.741\times10^{-6}$ and diagonalization $2.739\times10^{-6}$.

As a control, take $m=-3$, with half-gap $1$ and Chern number zero. Now $M$ lies between $-4$ and $-2$, so no edge state exists. The edge block is $1.2\times10^{-9}$ at $x=20$ and at rounding level at $x=40$. An edge by itself does not produce the slow tail; the Fermi crossing does.

\subsection*{What this means for truncation}

If you drop blocks smaller than $\epsilon$, the range in the outermost row is $(1-M^2)/(2\pi\epsilon)$. For $\epsilon=10^{-3}$ this is $149.5$ cells; the computed range is $149$, against $5$ in the bulk. The range does not grow with the length of a long strip, so storage at fixed $\epsilon$ can still scale linearly. Its cost per edge cell, however, grows as $1/\epsilon$.

Small dropped elements also do not guarantee a small total error. Counting both directions, the squared norm dropped from the blocks that join two cells of the outermost row, per cell, is about
\begin{equation}
2\sum_{x>R}\left(\frac{0.1495}{x}\right)^2\approx\frac{2(0.1495)^2}{R},
\end{equation}
which at $R=149$ is $3.0\times10^{-4}$, or a root of $0.017$.

The operator norm is less forgiving. Let $Q$ be any translation-invariant matrix of finite range along $x$. Its transform $Q_k$ is a finite Fourier sum and hence continuous. At the jump,
\begin{equation}
1=\|D\|\le\|P_{k_0^+}-Q_{k_0}\|+\|P_{k_0^-}-Q_{k_0}\| ,
\end{equation}
so at least one term is $\frac12$ or more, and $\|P-Q\|\ge\frac12$ for every finite range. Cutting the strip at 20, 80 and 160 cells gives $0.5001$, $0.5000$ and $0.4999$. These values are taken slightly to either side of $k_0$, where the continuous truncated sum has begun to follow the jump; the last one therefore does not contradict the bound, which concerns the supremum over $k$. In the bulk, a cut at 20 cells leaves an error of $6\times10^{-9}$.

\subsection*{Where the $1/x$ law ends}

\paragraph{Coupled edges.} In a strip of $N$ rows the upper edge carries the mirror state, with $\sigma_x=+1$ and energy $+\sin k$. Acting with $h$ on the lower state leaves a remainder in the last row alone, $M\sqrt{1-M^2}(-M)^{N-1}$. Its overlap with the upper state, whose amplitude there is $\sqrt{1-M^2}$, has magnitude
\begin{equation}
\delta\simeq(1-M^2)|M|^N .
\end{equation}
For $|M|^N\ll1$ the two edge branches become $\pm\sqrt{\sin^2k+\delta^2}$. If $|\mu|>\delta$ but $\mu$ is still in the bulk gap, crossings and jumps survive, and so does the $1/x$ tail. This is the case for the 16-row strip. If $\mu=0$, the strip has a true gap. Near $k=0$ the weight of the filled branch on the lower edge state is $\frac12(1+k/\sqrt{k^2+\delta^2})$. For $x>0$ the constant drops out. With $\int dk\,e^{ikx}/\sqrt{k^2+\delta^2}=2K_0(\delta x)$ and $K_0'=-K_1$,
\begin{equation}
\int\frac{dk}{4\pi}\frac{k\,e^{ikx}}{\sqrt{k^2+\delta^2}}
=\frac{-i}{4\pi}\frac{d}{dx}2K_0(\delta x)=\frac{i\delta}{2\pi}K_1(\delta x).
\end{equation}
Thus $1/x$ is replaced by $\delta K_1(\delta x)$, which approaches $1/x$ for $\delta x\ll1$ and decays exponentially for $\delta x\gg1$. With three rows, $M=-0.2$ at $k=0$ and $\delta=0.96\times0.008=0.0077$, so the crossover is near $1/\delta=130$ cells. At $x=400$ the computed block is $4.33\times10^{-5}$; the Bessel form gives $4.32\times10^{-5}$ and the plain $1/x$ law $3.8\times10^{-4}$.

\paragraph{Temperature.} Near the crossing put $q=k-k_0$ and $v=\cos k_0=0.954$, so that $\varepsilon_k-\mu\simeq-vq$ and the occupation is $1/(1+e^{-vq/T})$. Its poles in the upper half-plane are $q=i(2j+1)\pi T/v$, each with residue $T/v$. For $x>0$ they give
\begin{equation}
\int\frac{dq}{2\pi}\frac{e^{iqx}}{1+e^{-vq/T}}
=\frac{iT}{v}\sum_{j\ge0}e^{-(2j+1)\pi Tx/v}
=\frac{iT}{2v\sinh(\pi Tx/v)} .
\end{equation}
This tends to $i/(2\pi x)$ as $T\to0$ and decays over $v/(\pi T)$ otherwise. For $T=0.01$ that length is 30 cells. At $x=100$ the formula gives $3.66\times10^{-4}$, as does diagonalization, instead of $1.50\times10^{-3}$ at $T=0$.

\paragraph{A closed perimeter.} On a finite flake the edge mode runs around a path of effective length $L$. Treat its momenta as equally spaced by $2\pi/L$ and its weight per edge cell as $(1-M^2)/L$. The end of the filled sequence at the Fermi level contributes a geometric series with ratio $e^{2\pi is/L}$, where $s$ is the distance along the edge. Since $|1-e^{2\pi is/L}|=2\sin(\pi s/L)$,
\begin{equation}
|P(s)|\simeq\frac{1-M^2}{2L\sin(\pi s/L)} .
\end{equation}
For $s\ll L$ this is the $1/x$ law; at $s=L/2$ it stops falling, at $(1-M^2)/(2L)$. In an open flake of $40\times14$ cells the level spacing at $\mu$ is $\Delta E=0.0562$, and $L=2\pi v/\Delta E=107$, with $v$ taken midway between the two levels. For $s=20$ along one side the formula gives $7.94\times10^{-3}$ and diagonalization $7.95\times10^{-3}$, about 6\% above the infinite-strip value of $7.49\times10^{-3}$.

For your strip, then, use a short cutoff in the interior and a separate, much longer one in the first few rows at each edge, or subtract the edge mode and store it separately. In that case, taper its weight smoothly to zero on the filled side before the branch joins the bulk bands at $|M|=1$. If the whole branch is subtracted instead, the weight $1-M^2$ ends there with a jump in slope, which leaves a $1/x^2$ tail. Check convergence in the quantity you need, not in the size of the discarded elements. The derivation assumes a straight, clean edge and independent electrons; a disordered edge needs a separate argument. The numerical output below gives the full set of values.

\section*{Calculated quantities}
\begin{verbatim}
Energies in t, lengths in a; density-matrix blocks: no unit
mass parameter m = -1.2 t; Fermi level mu = 0.3 t
strip width = 16 rows
|Chern number| = 1.000000; half-gap = 0.8000 t
bulk decay rate, x=28 to 38 = 0.8160 1/a
asymptotic bulk rate ln(1+|m|) = 0.7885 1/a
Fermi crossing k0: formula -0.304693, strip -0.304693 1/a
M = -0.246061; edge velocity = 0.953939 t a/hbar
edge-state residual = 1.75e-10 t
edge prefactor (1-M^2)/(2 pi) = 0.149519 a
second term / first term = 0.1572 a / x
x [a] | edge |P| | x*edge |P| [a]
  10 | 1.504887e-02 | 0.150489
  20 | 7.488861e-03 | 0.149777
  50 | 2.991215e-03 | 0.149561
 100 | 1.495293e-03 | 0.149529
 200 | 7.476070e-04 | 0.149521
 400 | 3.737985e-04 | 0.149519
x [a] | bulk |P|
  10 | 1.144e-05
  20 | 2.311e-09
  30 | 6.051e-13
middle row of strip, x=10 a: |P| = 1.144e-05
row n=2, x=200 a: direct 2.7392e-06, law 2.7405e-06
threshold for |P| = 1e-03
range: edge 149 a, law 149.5 a
range: bulk 5 a
strip operator error near k0, cut at 20 a = 0.5001
strip operator error near k0, cut at 80 a = 0.5000
strip operator error near k0, cut at 160 a = 0.4999
bulk operator error, cut at 20 a = 6.43e-09
trivial control: m = -3.0 t, half-gap = 1.0000 t
trivial |Chern number| = 0.000000
trivial edge |P|: x=20 a 1.23e-09, x=40 a 3.53e-16
narrow strip: 3 rows, mu=0, half-gap 0.007681 t
narrow x=40 a: direct 3.4922e-03, Bessel 3.4905e-03, 1/x 3.8197e-03
narrow x=400 a: direct 4.3305e-05, Bessel 4.3212e-05, 1/x 3.8197e-04
warm strip: kT = 0.01 t, x = 100 a
warm |P|: direct 3.6639e-04, law 3.6618e-04, 1/x 1.4952e-03
flake: 40 x 14 cells, edge separation 20 a
flake level spacing at mu = 0.05618 t
flake effective perimeter = 107.16 a
flake |P|: direct 7.9519e-03, law 7.9395e-03
\end{verbatim}
